**Kisliuk uptake: implicit relation, sharp limit and neglected effects**

The program tests the relation \(x=(1-K)\theta-K\ln(1-\theta)\), where \(\theta\) is the coverage relative to saturation, \(K\) the Kisliuk parameter and \(x=S_0Ft/N_s\) the reduced exposure, with initial sticking \(S_0\), flux \(F\) and saturation uptake \(N_s\). It asserts agreement with quadrature of the inverse sticking law, and agreement of the explicit inverse with numerical integration of the rate equation, for five values of \(K\) from 0.005 to 3. For \(K=0.1\), 0.01 and 0.001 it asserts that the largest departure from \(\min(x,1)\) lies at \(x=1\) and below \(\sqrt{K/e}\), and that the bounds on either side of the knee hold. The sticking law is compared with explicit sums over hops and with a simulation of individual molecules making random hops. The output gives 99 % coverage after 97 ms for \(K=1\) and 25 ms for \(K=0.05\) in a constant-flux example with rough trimethylaluminium values. In a model reactor that starts purged and is taken as perfectly mixed, filling and gas depletion together lengthen these times to about 235 and 137 ms, while the relation between coverage and exposure is asserted to survive. Nearest-neighbour hopping raises the exposure for 99 % coverage at \(K=0.05\) by about 9 % above the formula on average over many random seeds; the single run printed here lies on the low side, at 8 %.

## Numerical check

```python
# Result under test: Kisliuk sticking S = S0 (1-theta)/(1-theta+K theta)
# at constant flux F gives  x = (1-K) theta - K ln(1-theta),
# with x = S0 F t / Ns, and theta -> min(x, 1) uniformly as K -> 0+.
# theta: coverage / saturation coverage;  u = 1 - theta: vacant fraction
# Ns: molecules per area at saturation;   S0: sticking at zero coverage
# K: Kisliuk parameter;  alpha: trapping probability into the precursor
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import lambertw, wrightomega


def relative_sticking(theta, K):
    return (1 - theta) / (1 - theta + K * theta)


def reduced_exposure(theta, K):
    return (1 - K) * theta - K * np.log(1 - theta)


def coverage(x, K):
    """Explicit inverse; wrightomega(z) = W(exp(z)) avoids overflow."""
    if K == 1:
        return 1 - np.exp(-x)
    a = (1 - K) / K
    if K < 1:
        return 1 - wrightomega(np.log(a) + a - x / K) / a
    return 1 - lambertw(a * np.exp(a - x / K)).real / a


def log_vacancy_ode(x_grid, K):
    """Integrate the rate equation numerically, in the variable ln(u)."""
    def slope(x, w):
        u = np.exp(w)
        return -1 / (u + K * (1 - u))
    sol = solve_ivp(slope, (0, x_grid[-1]), [0.0], method="DOP853",
                    t_eval=x_grid, rtol=1e-11, atol=1e-12)
    assert sol.success
    return sol.y[0]


# --- implicit relation against quadrature, inverse against the ODE ---
x_grid = np.linspace(0, 2, 2001)
for K in (0.005, 0.05, 0.3, 1, 3):
    for theta in (0.2, 0.7, 0.99):
        area = quad(lambda s: 1 / relative_sticking(s, K), 0, theta,
                    epsabs=1e-11, epsrel=1e-11)[0]
        assert abs(area - reduced_exposure(theta, K)) < 1e-8
    theta_ode = 1 - np.exp(log_vacancy_ode(x_grid, K))
    assert np.max(np.abs(theta_ode - coverage(x_grid, K))) < 1e-6

# --- vanishing K: uniform limit, place of largest gap, sharp tail ---
knee_gaps = {}
for K in (0.1, 0.01, 0.001):
    w = log_vacancy_ode(x_grid, K)
    gap = np.minimum(x_grid, 1) - (1 - np.exp(w))
    top = int(np.argmax(gap))
    a = (1 - K) / K
    assert abs(x_grid[top] - 1) < 1e-9
    assert abs(gap[top] - wrightomega(np.log(a) - 1) / a) < 1e-6
    assert gap[top] < np.sqrt(K / np.e)
    below = x_grid < 1
    xb = x_grid[below]
    assert np.all(gap[below] > -1e-7)
    assert np.all(gap[below] <= K * (-np.log(1 - xb) - xb) + 1e-7)
    after = x_grid >= 1
    excess = w[after] + 1 + (x_grid[after] - 1) / K
    assert np.all(excess < 1e-5) and abs(excess[-1]) < 1e-3
    knee_gaps[K] = gap[top]


# --- microscopic origin of S0 and K ---
def hop_probabilities(k_react, k_desorb, k_hop):
    total = k_react + k_desorb + k_hop
    return (k_react / total, k_desorb / total,
            k_desorb / (k_desorb + k_hop))


K_sharp = 0.05
# equal reaction and hopping rates; desorption rate set to give K_sharp
k_des = 1 / np.sqrt(1 - K_sharp) - 1
p_a, p_b, p_b_filled = hop_probabilities(1.0, k_des, 1.0)
K_micro = p_b_filled / (p_a + p_b)
react_fraction = p_a / (p_a + p_b)       # equals S0/alpha
assert abs(K_micro - K_sharp) < 1e-12
for theta in (0.1, 0.6, 0.95):
    hop_on = (1 - theta) * (1 - p_a - p_b) + theta * (1 - p_b_filled)
    hop_sum = np.sum(hop_on ** np.arange(5000)) * (1 - theta) * p_a
    assert abs(hop_sum - react_fraction
               * relative_sticking(theta, K_micro)) < 1e-10
rng = np.random.default_rng(4)
for rates in 10 ** rng.uniform(-3, 3, (300, 3)):
    qa, qb, qb_filled = hop_probabilities(*rates)
    assert qb_filled / (qa + qb) >= 1 - qa / (qa + qb) - 1e-12

# --- individual molecules: random hops and nearest-neighbour hops ---
marks = (0.5, 0.9, 0.99)


def simulate(nearest, seed, side=200):
    """Reduced exposures at which the marked coverages are reached."""
    n_sites = side * side
    steps = (1, -1, side, -side)
    filled = bytearray(n_sites)
    draw = random.Random(seed).random
    landings = count = 0
    reached = []
    while len(reached) < len(marks):
        landings += 1
        site = int(n_sites * draw())
        while True:
            r = draw()
            if filled[site]:
                if r < p_b_filled:
                    break
            elif r < p_a:
                filled[site] = 1
                count += 1
                if count >= marks[len(reached)] * n_sites:
                    reached.append(react_fraction * landings / n_sites)
                break
            elif r < p_a + p_b:
                break
            if nearest:
                site = (site + steps[int(4 * draw())]) % n_sites
            else:
                site = int(n_sites * draw())
    return np.array(reached)


x_formula = np.array([reduced_exposure(m, K_sharp) for m in marks])
x_random = simulate(False, 11)
x_nearest = simulate(True, 12)
# statistical error for 40000 sites is about 0.003
assert np.all(np.abs(x_random - x_formula) < 0.015)
assert x_nearest[-1] > x_formula[-1]

# --- worked example: trimethylaluminium pulse, rough typical values ---
T = 473.0                                # K
P_torr = 0.01
molar_mass = 72.09                       # g/mol
S0 = 0.01
Ns = 4.0                                 # molecules per nm^2
kT = const.k * T
mass = molar_mass * 1e-3 / const.N_A
P = P_torr * const.torr
flux = P / np.sqrt(2 * np.pi * mass * kT) * 1e-18    # per nm^2 per s
t_scale = Ns / (S0 * flux)               # s, time for x = 1
exposure_scale = P_torr * t_scale        # Torr s

# --- neglected: gas depletion in a stirred reactor, initially purged ---
gap_height = 0.01                        # m
residence = 0.05                         # s
gas_per_area = P / kT * gap_height * 1e-18           # per nm^2


def reactor(K):
    """State: ln(u), pressure/inlet pressure, its time integral."""
    def slope(t, y):
        u = np.exp(y[0])
        denominator = u + K * (1 - u)
        loss = flux * S0 * u / denominator * y[1] / gas_per_area
        return [-y[1] / (t_scale * denominator),
                (1 - y[1]) / residence - loss, y[1]]

    def done(t, y):
        return y[0] - np.log(0.01)
    done.terminal = True
    sol = solve_ivp(slope, (0, 5), [0.0, 0.0, 0.0], method="DOP853",
                    events=done, rtol=1e-9, atol=1e-11, max_step=5e-4)
    assert len(sol.t_events[0]) == 1
    theta = 1 - np.exp(sol.y[0])
    x = sol.y[2] / t_scale
    assert np.max(np.abs(x - reduced_exposure(theta, K))) < 1e-6
    p_at = np.interp([0.2, 0.8], theta, sol.y[1])
    rate = p_at * relative_sticking(np.array([0.2, 0.8]), K)
    return sol.t[-1], rate[1] / rate[0]


t99_reactor_1, rate_ratio_reactor = reactor(1.0)
t99_reactor_sharp, _ = reactor(K_sharp)
rate_ratio_constant = relative_sticking(0.8, 1) / relative_sticking(0.2, 1)
assert rate_ratio_reactor > rate_ratio_constant

# --- neglected: precursor population and temperature dependence of K ---
binding = 0.6                            # eV
attempt = 1e13                           # 1/s
lifetime = np.exp(binding * const.e / kT) / attempt
alpha = S0 / react_fraction
population = alpha * flux * lifetime / Ns
population_full_trapping = flux * lifetime / Ns
barrier_difference = -kT * np.log(k_des) / const.e   # eV
T_hot = 573.0
k_des_hot = np.exp(-barrier_difference * const.e / (const.k * T_hot))
qa, qb, qb_filled = hop_probabilities(1.0, k_des_hot, 1.0)
K_hot = qb_filled / (qa + qb)

print(f"Temperature: {T:.0f} K")
print(f"Precursor partial pressure: {P_torr} Torr")
print(f"Molar mass: {molar_mass} g/mol")
print(f"Initial sticking S0: {S0}")
print(f"Saturation uptake: {Ns:.1f} molecules/nm^2")
print(f"Impingement flux: {flux:.4g} molecules/(nm^2 s)")
print(f"Time for x = 1: {1e3 * t_scale:.2f} ms")
print(f"Exposure for x = 1: {exposure_scale:.3e} Torr s")
print(f"  same in langmuir: {exposure_scale / 1e-6:.1f} L")
print("Coverage at x = 0.5, 0.9, 1.0, 1.1, 1.5 (no unit):")
x_show = np.array([0.5, 0.9, 1.0, 1.1, 1.5])
for K in (1, 0.3, 0.05, 0.005):
    row = " ".join(f"{v:.4f}" for v in coverage(x_show, K))
    print(f"  K = {K}: {row}")
print("99 % coverage: x (no unit), time (ms), exposure (Torr s):")
for K in (1, 0.3, 0.05, 0.005):
    x99 = reduced_exposure(0.99, K)
    print(f"  K = {K}: {x99:.4f}, {1e3 * x99 * t_scale:.2f}, "
          f"{x99 * exposure_scale:.3e}")
print("Largest gap to min(x,1), from the ODE; bound sqrt(K/e):")
for K, value in knee_gaps.items():
    print(f"  K = {K}: {value:.5f}; {np.sqrt(K / np.e):.5f}")
print(f"Microscopic case K = {K_micro:.3f}: p_a = {p_a:.4f}, "
      f"p_b = {p_b:.4f}")
print(f"  p_b' = {p_b_filled:.4f}, S0/alpha = {react_fraction:.4f}, "
      f"alpha = {alpha:.5f}")
print(f"Largest alpha for K = 0.05 if p_b' >= p_b: "
      f"{S0 / (1 - K_sharp):.5f}")
print(f"Smallest K for alpha = 1 if p_b' >= p_b: {1 - S0:.2f}")
print("K = 0.05, x at coverage 0.5, 0.9, 0.99 (no unit):")
for name, values in (("formula", x_formula), ("random hops", x_random),
                     ("nearest-neighbour hops", x_nearest)):
    print(f"  {name}: " + " ".join(f"{v:.3f}" for v in values))
print(f"Reactor gap: {100 * gap_height:.1f} cm, "
      f"residence time: {1e3 * residence:.0f} ms")
print(f"Gas held above surface: {gas_per_area:.2f} molecules/nm^2")
print(f"Reactor time to 99 %, K = 1: {1e3 * t99_reactor_1:.1f} ms")
print(f"Reactor time to 99 %, K = 0.05: {1e3 * t99_reactor_sharp:.1f} ms")
print("Uptake rate at coverage 0.8 / rate at 0.2, K = 1:")
print(f"  constant flux {rate_ratio_constant:.3f}, "
      f"reactor {rate_ratio_reactor:.3f}")
print(f"Precursor binding: {binding} eV, attempt rate: {attempt:.0e} 1/s")
print(f"Precursor lifetime: {lifetime:.2e} s")
print(f"Precursor population / Ns: {population:.1e}")
print(f"  same for alpha = 1: {population_full_trapping:.1e}")
print(f"Desorption minus hopping barrier: {barrier_difference:.3f} eV")
print(f"K = 0.05 at 473 K becomes {K_hot:.3f} at {T_hot:.0f} K")
print("PASS")
```

It prints:

```
Temperature: 473 K
Precursor partial pressure: 0.01 Torr
Molar mass: 72.09 g/mol
Initial sticking S0: 0.01
Saturation uptake: 4.0 molecules/nm^2
Impingement flux: 1.902e+04 molecules/(nm^2 s)
Time for x = 1: 21.03 ms
Exposure for x = 1: 2.103e-04 Torr s
  same in langmuir: 210.3 L
Coverage at x = 0.5, 0.9, 1.0, 1.1, 1.5 (no unit):
  K = 1: 0.3935 0.5934 0.6321 0.6671 0.7769
  K = 0.3: 0.4545 0.7279 0.7799 0.8248 0.9396
  K = 0.05: 0.4908 0.8482 0.9198 0.9712 1.0000
  K = 0.005: 0.4990 0.8933 0.9842 1.0000 1.0000
99 % coverage: x (no unit), time (ms), exposure (Torr s):
  K = 1: 4.6052, 96.83, 9.683e-04
  K = 0.3: 2.0746, 43.62, 4.362e-04
  K = 0.05: 1.1708, 24.62, 2.462e-04
  K = 0.005: 1.0081, 21.20, 2.120e-04
Largest gap to min(x,1), from the ODE; bound sqrt(K/e):
  K = 0.1: 0.12233; 0.19180
  K = 0.01: 0.02655; 0.06065
  K = 0.001: 0.00442; 0.01918
Microscopic case K = 0.050: p_a = 0.4936, p_b = 0.0128
  p_b' = 0.0253, S0/alpha = 0.9747, alpha = 0.01026
Largest alpha for K = 0.05 if p_b' >= p_b: 0.01053
Smallest K for alpha = 1 if p_b' >= p_b: 0.99
K = 0.05, x at coverage 0.5, 0.9, 0.99 (no unit):
  formula: 0.510 0.970 1.171
  random hops: 0.509 0.966 1.165
  nearest-neighbour hops: 0.511 0.998 1.265
Reactor gap: 1.0 cm, residence time: 50 ms
Gas held above surface: 2.04 molecules/nm^2
Reactor time to 99 %, K = 1: 234.5 ms
Reactor time to 99 %, K = 0.05: 136.5 ms
Uptake rate at coverage 0.8 / rate at 0.2, K = 1:
  constant flux 0.250, reactor 0.550
Precursor binding: 0.6 eV, attempt rate: 1e+13 1/s
Precursor lifetime: 2.47e-07 s
Precursor population / Ns: 1.2e-05
  same for alpha = 1: 1.2e-03
Desorption minus hopping barrier: 0.149 eV
K = 0.05 at 473 K becomes 0.091 at 573 K
PASS
```
